\section*{Does an Ideality Factor Near One Establish a Uniform Schottky Barrier?}

\section{The argument under review}

Imagine a manuscript about a $1\,\mathrm{mm^2}$ Schottky contact on n-type 4H-SiC at 300 K. Between 0.50 and 0.75 V the current rises from about $4\times10^{-11}$ to $6\times10^{-7}$ A along a straight semilogarithmic line. The fit gives an ideality factor $n\simeq1.01$ and, with a Richardson constant $A^*=146\ \mathrm{A\,cm^{-2}K^{-2}}$, a barrier of 1.419 eV. The authors then reason that a mixture of barriers would be a mixture of exponentials and would bend the line or raise $n$, so that an $n$ close to one shows the barrier to be uniform.

The fit is not in dispute. The question is whether a mixture of barriers must bend the line.

\section{Currents through independent patches}

Let patch $i$ occupy an area fraction $a_i$, with $\sum_i a_i=1$, and have a barrier $\phi_i$ measured from the metal Fermi level. Energies are in eV and $V$ is in volts, so $V/kT$ is dimensionless with $kT=0.02585$ eV at 300 K. I assume for now that each patch is much wider than the depletion layer, that its barrier does not depend on bias, and that resistance is negligible.

Thermionic emission is the difference between the supplies of electrons from the two sides. With $u$ the energy above the barrier in units of $kT$,
\begin{equation}
J_i=A^*T^2\int_0^\infty\!du\,\left[\ln\!\left(1+e^{(V-\phi_i)/kT-u}\right)-\ln\!\left(1+e^{-\phi_i/kT-u}\right)\right].
\end{equation}
If $\phi_i-V\gg kT$, both exponentials are small, $\ln(1+x)\simeq x$, and $\int_0^\infty e^{-u}du=1$. Hence
\begin{equation}
J_i=A^*T^2e^{-\phi_i/kT}\left(e^{V/kT}-1\right).
\end{equation}
The barrier sets the prefactor but not the exponent of the bias factor. That factor therefore comes out of the area-weighted sum:
\begin{equation}
J=\sum_i a_iJ_i=A^*T^2Z\left(e^{V/kT}-1\right),\qquad Z=\sum_i a_ie^{-\phi_i/kT}.
\label{sum}
\end{equation}
Define $1/n=kT\,d\ln J/dV$ for $V\gg kT$. Since $Z$ does not contain $V$,
\begin{equation}
\frac1n=\frac{e^{V/kT}}{e^{V/kT}-1}\simeq1 .
\end{equation}
This holds for any set of $a_i$ and $\phi_i$ within the stated assumptions. The manuscript's mixture of exponentials is a sum of exponentials with the same slope.

A fit that assumes one barrier writes $Z=e^{-\phi_{\rm ap}/kT}$, so it returns
\begin{equation}
\phi_{\rm ap}=-kT\ln\sum_i a_ie^{-\phi_i/kT}.
\label{ap}
\end{equation}
Because the exponential is convex, $Z\ge\exp(-\sum_ia_i\phi_i/kT)$, and so $\phi_{\rm ap}\le\sum_ia_i\phi_i$.

\section{Three contacts with one curve}

Take 1.60 eV on 99\% of the area and 1.30 eV on 1\%. Factoring out the low phase gives
\begin{align}
Z&=0.01\,e^{-1.30/kT}\left(1+99\,e^{-0.30/kT}\right),\\
\phi_{\rm ap}&=1.30+kT\ln100-kT\ln(1+0.0009)=1.419\ \mathrm{eV}.
\end{align}
One percent of the area carries 99.9\% of the current, and the fitted barrier belongs to neither phase.

For a Gaussian distribution of mean $\mu$ and standard deviation $\sigma$, put $\phi=\mu+\sigma g$ and complete the square, $-g^2/2-\sigma g/kT=-(g+\sigma/kT)^2/2+\sigma^2/2(kT)^2$. The shifted Gaussian integrates to one, leaving
\begin{equation}
Z=e^{-\mu/kT+\sigma^2/2(kT)^2},\qquad \phi_{\rm ap}=\mu-\frac{\sigma^2}{2kT}.
\end{equation}
With $\mu=1.4887$ eV and $\sigma=0.060$ eV, the result is $1.4887-0.0696=1.419$ eV. A uniform 1.419 eV contact completes the set. Integrated from the supply functions, the three curves agree over the fit window to better than a relative $10^{-8}$, and each gives $n=1.000000$. Under the assumptions made so far, one isothermal curve over this window cannot distinguish them.

The shifted Gaussian shows that the current is centred at $\mu-\sigma^2/kT$, here 2.3 standard deviations below the mean. A real contact must contain enough patches to sample that tail. For 200 simulated contacts, each with 40\,000 independent patches, the apparent barrier scatters by roughly 1.5 to 2 meV, depending on the random sample.

\section{What temperature and capacitance add}

Let $\beta=1/kT$, let the $\phi_i$ be independent of temperature, and let $w_i=a_ie^{-\beta\phi_i}/Z$ be the fraction of current through patch $i$. The saturation current density is $J_0=A^*T^2Z$. The local activation energy from a Richardson plot is
\begin{equation}
E_a=-\frac{d}{d\beta}\ln\frac{J_0}{T^2}=-\frac1Z\frac{dZ}{d\beta}=\sum_iw_i\phi_i .
\end{equation}
Differentiating the weights gives $dw_i/d\beta=w_i(E_a-\phi_i)$, so
\begin{equation}
\frac{dE_a}{d\beta}=\sum_iw_i\phi_i(E_a-\phi_i)=E_a^2-\sum_iw_i\phi_i^2=-\mathrm{Var}_w(\phi).
\end{equation}
Curvature of the plot thus measures the spread among the patches that carry current. The intercept also changes. From $\ln(w_i/a_i)=-\beta\phi_i-\ln Z=\beta(\phi_{\rm ap}-\phi_i)$, averaging with $w_i$ gives
\begin{equation}
D\equiv\sum_iw_i\ln\frac{w_i}{a_i}=\beta(\phi_{\rm ap}-E_a).
\end{equation}
The tangent to the plot has the intercept $\ln A^*-\beta\phi_{\rm ap}+\beta E_a$, so the apparent Richardson constant is $A_{\rm ap}=A^*e^{-D}$.

Capacitance weights the patches differently. Let $\xi$ be the energy of the bulk conduction-band edge above the Fermi level. Each patch contributes $a_i(\phi_i-\xi-kT-V)^{-1/2}$ times a common constant. Write $\phi_i=\bar\phi+\delta_i$, with $\bar\phi$ the area mean, and $s=\bar\phi-\xi-kT-V$. Then
\begin{equation}
\sum_ia_i(s+\delta_i)^{-1/2}=s^{-1/2}\left(1+\frac{3}{8s^2}\sum_ia_i\delta_i^2+\dots\right),
\end{equation}
since $\sum_ia_i\delta_i=0$. To first order in the spread, the $1/C^2$ intercept therefore gives $\bar\phi$.

\begin{center}
\begin{tabular}{lccc}
 & uniform & two-phase & Gaussian\\
$E_a$, 300 K (eV) & 1.419 & 1.300 & 1.349\\
$A_{\rm ap}$, 300 K ($\mathrm{A\,cm^{-2}K^{-2}}$) & 146 & 1.5 & 9.9\\
$C$--$V$ barrier (eV) & 1.419 & 1.597 & 1.487\\
$J/J_{\rm uniform}$, 450 K & 1 & 0.225 & 0.550
\end{tabular}
\end{center}

The last row is taken at 0.625 V. For the two-phase contact $\phi_{\rm ap}$ rises to 1.477 eV at 450 K, where $kT=0.0388$ eV, and $\exp[-(1.477-1.419)/0.0388]\simeq0.22$.

A straight Richardson plot would not rescue the manuscript's claim. The two-phase plot is nearly straight near 300 K, because one phase dominates: there its current-weighted spread is only 9 meV, against 60 meV for the Gaussian. The spread grows on heating, as the high phase gains a share of the current. Its signature is the small prefactor, and even that is ambiguous. If a uniform barrier varies as $\phi_0+\alpha T$, then $e^{-\phi/kT}=e^{-\alpha/k}e^{-\phi_0/kT}$. A rise of $\alpha=4.6k\simeq0.4$ meV/K would reduce the prefactor a hundredfold without any patches. A barrier that instead falls on heating, as the band gap of 4H-SiC does, would raise the prefactor and could hide the effect of a mixture.

\section{What the ideality factor does measure}

Now let the barriers depend on bias. For $V\gg kT$, $J=A^*T^2\sum_ia_ie^{[V-\phi_i(V)]/kT}$, and differentiation gives
\begin{equation}
\frac1n=1-\sum_iw_i\frac{d\phi_i}{dV}.
\label{n}
\end{equation}
The ideality factor reports a current-weighted bias derivative, not a spread of barriers.

Image-force lowering is one such dependence. For doping $N$, permittivity $\varepsilon$ and band bending $\psi=\phi-\xi-V$, the surface field is $F=\sqrt{2qN\psi/\varepsilon}$ and the lowering is $\Delta=\sqrt{qF/4\pi\varepsilon}$, so $\Delta\propto\psi^{1/4}$. As $d\psi/dV=-1$, the lowered barrier obeys
\begin{equation}
\frac{d(\phi-\Delta)}{dV}=\frac{\Delta}{4\psi}.
\end{equation}
With $N=10^{16}\ \mathrm{cm^{-3}}$, the fits give $n=1.011$ for the uniform contact, 1.013 for the two-phase one and 1.012 for the Gaussian. The small differences arise because $\Delta/\psi\propto\psi^{-3/4}$ is larger where the barrier is lower. The manuscript's 1.01 is therefore what all three contacts would show. The lowering also reduces their fitted barriers, to about 1.386 eV in each case, so matching the manuscript's 1.419 eV as well would require raising every barrier by about 0.03 eV. A finite drift velocity in the depletion layer adds an estimated 0.003 if the mobility is constant, as large as the differences between them.

\section{Where a mixture does raise $n$}

The authors' intuition has a valid domain: patches much smaller than the depletion width $W$. Consider a disc of radius $R$ whose barrier lies $\delta$ below its surroundings. With the potential prescribed on the surface, the half-space solution on the disc axis is
\begin{equation}
\delta z\int_0^R\frac{s\,ds}{(s^2+z^2)^{3/2}}=\delta\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).
\end{equation}
For $R\ll W$ this is subtracted from the surrounding band:
\begin{equation}
E(z)=\psi\left(1-\frac zW\right)^2+\xi+V-\delta\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).
\end{equation}
Its slope at the surface is $-2\psi/W+\delta/R$. If this is positive, that is, if $R<\delta W/2\psi$, electrons must cross a saddle at some depth $z_s$. To find its bias dependence, use the constant $c=\psi/W^2=qN/2\varepsilon$ and write the first term as $\psi-2z\sqrt{c\psi}+cz^2$. At fixed $z$ its derivative with respect to $V$ is $-1+z\sqrt{c/\psi}=-1+z/W$, and the explicit $V$ adds $+1$. The movement of $z_s$ does not contribute, because $\partial E/\partial z=0$ there. Thus $d\phi_s/dV=z_s/W$.

For $\delta=0.30$ eV in a 1.60 eV surface at 0.625 V, $W=290$ nm and the critical radius is 56 nm. A 30 nm disc has its saddle at 23 nm, with a barrier of 1.363 eV instead of 1.30 eV, and $n=1/(1-23.1/289.7)=1.087$. The effective area of the saddle also changes with bias. In a parabolic estimate this area is $2\pi kT/\kappa$, where $\kappa$ is the transverse curvature of the band; including it reduces $n$ to 1.07. A value of 1.01 thus argues against discs of similar size and depth carrying most of the current. Much smaller or shallower discs raise $n$ less and are harder to exclude, and the value says nothing comparable about wide patches. At a distance $x$ inside the edge of a wide patch, the surroundings add a surface slope $\delta/\pi x$, the half-space result for a straight step. This exceeds the patch's own slope $2\psi/W$ when $x<\delta W/2\pi\psi$, with $\psi$ and $W$ taken for the 1.30 eV barrier. In a patch of 10 $\mu$m radius, this estimate gives a pinched rim 22.5 nm wide, or 0.45\% of the patch; the finite depletion width makes the rim slightly narrower.

\section{Outside the fit window}

A wider sweep can expose the two-phase contact. Give each phase its own drift-layer resistance $r$, in $\Omega\,\mathrm{cm^2}$. For $J_i$ far above its saturation value, $V=kT\ln(J_i/J_{0i})+J_ir_i$, so $dV/d\ln J_i=kT+J_ir_i$ and the local ideality is $n_i=1+J_ir_i/kT$. The total obeys $1/n=\sum_iw_i/n_i$, with $w_i$ the current fractions at that bias. The low phase becomes resistive first; then the high phase takes over.

For a 10 $\mu$m drift layer with $r=0.69\ \mathrm{m\Omega\,cm^2}$, and without image-force lowering, local $n$ peaks at 4.2 near 1.11 V and falls to 1.6 near 1.24 V. Allowing 45-degree current spreading below low-barrier patches of 10 $\mu$m radius moves the peak to 1.13 V and raises the minimum $n$ to 1.85. At these biases the band bending left in the low phase is only about 3 to $4kT$, so the drift limitation neglected here is no longer small, and these values are indicative rather than quantitative. The uniform contact shows no such peak. At 0.75 V the drop in the low phase is only 5 $\mu$V, so the manuscript's window cannot reveal it. A sufficiently large shared substrate resistance, omitted here, could obscure the bump.

\section{Relation to real diodes, and the claim that can stand}

The doping, drift layer and barriers are in the rough range of 4H-SiC power Schottky diodes; the patch distributions are chosen, not measured. Among the corrections to $n$ estimated here for the fit window, the largest for wide patches comes from the bias dependence of the barriers. From $n=1.011$ and $\psi=0.60$ V, the image-force lowering near mid-window is $4\psi(1-1/n)\simeq0.03$ eV. With constant mobility, the drift limitation reduces the current by about 11\%, equivalent to 3 meV; the velocity this implies exceeds the saturation value, so the loss could be nearer 20 to 25\%, or 6 to 8 meV. Doubling the assumed $A^*$ raises the extracted barrier by 18 meV without changing $n$. Tunnelling changes $n$ by less than 0.01 at this doping, by an amount that depends on how the barrier top is modelled: a WKB estimate for a sharp, unrounded top gives about 0.007, and with image-force rounding the shift is of order 0.001 to 0.002. Reverse leakage and breakdown are not covered by this analysis.

The authors may state that the forward current is consistent with thermionic emission and an apparent barrier of 1.419 eV at 300 K. To argue for uniformity they should compare this value with a $C$--$V$ barrier, after allowing for image-force lowering, and report the Richardson slope, prefactor and curvature. The two mixtures above would give $C$--$V$ excesses of 0.18 and 0.07 eV. Agreement would limit the gap between the area mean and the apparent barrier, not the spread itself. If 5\% of the area had a barrier 0.3 eV above the rest, the gap would be only $0.05\times0.3+kT\ln0.95\simeq0.014$ eV. A low-barrier phase too small to carry appreciable current could also be missed. The numerical output gives the remaining values for the three contacts.

\section*{Numbers as computed}
\begin{verbatim}
kT at 300 K: 0.02585 eV; A*: 146 A/cm2K2
doping: 1.0e+16 cm-3; band edge offset: 0.192 eV
area: 1.0 mm2; fit: 0.50 to 0.75 V
two-phase: 1.30 eV on 1 %, 1.60 eV on 99 %
Gaussian: mean 1.4887 eV, sigma 0.060 eV
largest relative curve mismatch at 300 K: 6.9e-09
fit-end currents: 4.78e-11, 7.58e-07 A
uniform: n 1.000000; with image force 1.0112
  apparent barrier 300 K, 450 K: 1.4190, 1.4190 eV
  area mean, C-V barrier: 1.4190, 1.4190 eV
  local Ea 1.4190 eV; weighted sd 0.0000 eV
  D 0.000; local A_ap 146 A/cm2K2
  300-450 K fit: Ea 1.4190 eV, A 146 A/cm2K2
  450 K current / uniform at 0.625 V: 1.000
two-phase: n 1.000000; with image force 1.0133
  apparent barrier 300 K, 450 K: 1.4190, 1.4769 eV
  area mean, C-V barrier: 1.5970, 1.5965 eV
  local Ea 1.3003 eV; weighted sd 0.0090 eV
  D 4.594; local A_ap 1.48 A/cm2K2
  300-450 K fit: Ea 1.3029 eV, A 1.63 A/cm2K2
  450 K current / uniform at 0.625 V: 0.225
Gaussian: n 1.000000; with image force 1.0124
  apparent barrier 300 K, 450 K: 1.4190, 1.4422 eV
  area mean, C-V barrier: 1.4887, 1.4868 eV
  local Ea 1.3494 eV; weighted sd 0.0600 eV
  D 2.693; local A_ap 9.88 A/cm2K2
  300-450 K fit: Ea 1.3729 eV, A 23.5 A/cm2K2
  450 K current / uniform at 0.625 V: 0.550
low phase carries 99.910 % of current at 300 K
40000 patches (5 um squares): barrier scatter 1.55 meV
small patch: radius 30 nm, W 289.7 nm, critical radius 55.5 nm
  saddle depth 23.11 nm, barrier 1.3632 eV
  n from barrier 1.0867; with saddle area 1.0692
wide patch: radius 10 um, pinched rim 22.5 nm, area share 0.45 %
tunnelling: E00 1.038 meV, n estimate 1.00054
drift-diffusion: prefactor loss 11.2 %, n shift 0.0030
drift layer: 0.694 mOhm cm2, drop at fit end 5.25 uV
recombination / emission at fit start: 5.8e-13
doping / band density: 5.9e-04; barrier shift if A* doubles: 17.9 meV
column: local n peak 4.21 at 1.110 V, then 1.60 at 1.238 V
45-degree cone: local n peak 4.22 at 1.128 V, then 1.85 at 1.248 V
\end{verbatim}
